# Exact-exchange fraction, the N2 vibration and empirical frequency scale factors: a numerical check

```python
"""Bond length and harmonic wavenumber of N2 against exact-exchange fraction a.
Result under test: for E_a with exchange a*exact + (1-a)*PBE,
  d(re)/da = -D'/k,   d(omega)/da = omega/(2k) * (D'' + E''' d(re)/da),
where D = E_x(exact) - E_x(PBE) on the self-consistent orbitals, k = E''(re),
and primes are derivatives with respect to bond length r.
Also tested: the second-order anharmonic fundamental and the least-squares
scale factor c = sum(omega*nu)/sum(omega^2). Internal units are atomic units.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, dft, cc, fci, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TO_CM = const.physical_constants["hartree-inverse meter relationship"][0] / 100
AMU = const.atomic_mass / const.m_e
MASS = {"N": 14.0030740, "H": 1.00782503}      # isotopes 14N and 1H, in u
MU = {el: 0.5 * m * AMU for el, m in MASS.items()}
STEP = 0.025                                   # angstrom


def molecule(el, r, basis):
    """Homonuclear diatomic along z; r in angstrom."""
    return gto.M(atom=[[el, (0, 0, -r / BOHR / 2)], [el, (0, 0, r / BOHR / 2)]],
                 basis=basis, unit="Bohr", cart=(basis == "6-31g*"), verbose=0)


def run_scf(el, r, xc, dm=None):
    mol = molecule(el, r, "6-31g*")
    if xc == "RHF":
        mf = scf.RHF(mol)
    else:
        mf = dft.RKS(mol)
        mf.xc = xc
        mf.grids.atom_grid = (50, 194)
    mf.conv_tol = 1e-10
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def exchange_difference(mf):
    dm = mf.make_rdm1()
    exact = -0.25 * np.einsum("ij,ji", dm, mf.get_k(mf.mol, dm))
    semilocal = mf._numint.nr_rks(mf.mol, mf.grids, "PBE,", dm)[1]
    return exact - semilocal


def interpolate(r_angstrom, values):
    x = np.asarray(r_angstrom) / BOHR
    y = np.asarray(values)
    return Polynomial.fit(x, y - y[len(y) // 2], len(x) - 1)


def scan(el, xc, centre, with_difference=False):
    radii = centre + STEP * np.arange(-2, 3)
    energies, differences, dm = [], [], None
    for r in radii:
        mf = run_scf(el, r, xc, dm)
        dm = mf.make_rdm1()
        energies.append(mf.e_tot)
        if with_difference:
            differences.append(exchange_difference(mf))
    curve = interpolate(radii, energies)
    if with_difference:
        return curve, interpolate(radii, differences)
    return curve


def harmonic(curve, mu):
    """Equilibrium distance (bohr) and harmonic energy quantum (hartree)."""
    re = brentq(curve.deriv(), *curve.domain)
    return re, np.sqrt(curve.deriv(2)(re) / mu)


def curvature_wavenumber(curve, r_angstrom, mu):
    return np.sqrt(curve.deriv(2)(r_angstrom / BOHR) / mu) * TO_CM


def reference_energy(el, r):
    mf = scf.RHF(molecule(el, r, "cc-pvdz"))
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    if el == "H":
        return fci.FCI(mf).kernel()[0]
    solver = cc.CCSD(mf, frozen=2)
    solver.conv_tol = 1e-9
    solver.conv_tol_normt = 1e-6
    solver.kernel()
    assert solver.converged
    return solver.e_tot + solver.ccsd_t()


def fundamental_numeric(curve, mu, n=140):
    """0->1 energy from a sinc-grid diagonalization, no rotation."""
    x = np.linspace(*curve.domain, n)
    dx = x[1] - x[0]
    d = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    levels = np.linalg.eigvalsh(kinetic / (2 * mu * dx**2) + np.diag(curve(x)))
    return levels[1] - levels[0]


def fundamental_perturbative(curve, mu):
    re, w = harmonic(curve, mu)
    c3, c4 = curve.deriv(3)(re) / 6, curve.deriv(4)(re) / 24
    s = 1 / (2 * mu * w)
    return w + 12 * c4 * s**2 - 60 * c3**2 * s**3 / w


# Reference curves and fundamentals
reference = {}
for el, radii, tolerance in (("N", np.linspace(0.96, 1.32, 9), 0.002),
                             ("H", np.linspace(0.38, 1.26, 11), 0.006)):
    curve = interpolate(radii, [reference_energy(el, r) for r in radii])
    re, w = harmonic(curve, MU[el])
    nu = fundamental_numeric(curve, MU[el])
    nu_pt = fundamental_perturbative(curve, MU[el])
    assert abs(nu_pt - nu) < tolerance * w     # higher orders; for H2 mainly the grid's end at 1.26 angstrom
    assert nu < w
    reference[el] = dict(curve=curve, re=re * BOHR, w=w * TO_CM,
                         nu=nu * TO_CM, nu_pt=nu_pt * TO_CM)

# One-parameter hybrid family for N2
fractions = np.array([0.0, 0.25, 0.5, 0.75, 1.0])
common_r = 1.09
lengths, omegas, fixed = [], [], []
for a in fractions:
    xc = "PBE,PBE" if a == 0 else f"{a}*HF+{1 - a}*PBE,PBE"
    centre = 1.118 - 0.05 * a
    if a == 0.5:
        curve, difference = scan("N", xc, centre, True)
        middle_curve = curve
    else:
        curve = scan("N", xc, centre)
    re, w = harmonic(curve, MU["N"])
    lengths.append(re * BOHR)
    omegas.append(w * TO_CM)
    fixed.append(curvature_wavenumber(curve, common_r, MU["N"]))
lengths, omegas, fixed = map(np.array, (lengths, omegas, fixed))
assert np.all(np.diff(lengths) < 0) and np.all(np.diff(omegas) > 0)
assert np.ptp(fixed) < 0.5 * np.ptp(omegas)

# Response slopes at a=0.5 against differences of optimized results
re, w = harmonic(middle_curve, MU["N"])
k = middle_curve.deriv(2)(re)
d1, d2 = difference.deriv(1)(re), difference.deriv(2)(re)
third = middle_curve.deriv(3)(re)
slope_r = -d1 / k
direct = w / (2 * k) * d2 * TO_CM
through_length = w / (2 * k) * third * slope_r * TO_CM
slope_w = direct + through_length
stencil = np.array([1, -8, 0, 8, -1]) / (12 * 0.25)
numeric_r, numeric_w = stencil @ lengths, stencil @ omegas
assert abs(slope_r * BOHR / numeric_r - 1) < 0.03   # interpolation error
assert abs(slope_w / numeric_w - 1) < 0.03

# Hartree-Fock and B3LYP, for N2 and H2
methods = {"HF": "RHF", "B3LYP": "b3lypg"}
centres = {("N", "HF"): 1.078, ("N", "B3LYP"): 1.105,
           ("H", "HF"): 0.730, ("H", "B3LYP"): 0.743}
results, fixed_method, gradient_w = {}, {}, {}
for (el, name), centre in centres.items():
    curve = scan(el, methods[name], centre)
    re, w = harmonic(curve, MU[el])
    results[el, name] = (re * BOHR, w * TO_CM)
    if el == "N":
        fixed_method[name] = curvature_wavenumber(curve, common_r, MU[el])
        h = 0.01
        g = [run_scf(el, re * BOHR + sign * h, methods[name])
             .nuc_grad_method().kernel()[1, 2] for sign in (-1, 1)]
        k_gradient = (g[1] - g[0]) / (2 * h / BOHR)
        gradient_w[name] = np.sqrt(k_gradient / MU[el]) * TO_CM
        assert abs(gradient_w[name] / (w * TO_CM) - 1) < 0.003
        assert abs(np.mean(g) / k_gradient) * BOHR < 0.001

# Least-squares factors over the two stretches
scale = {}
nu = np.array([reference[el]["nu"] for el in ("N", "H")])
for name in methods:
    w = np.array([results[el, name][1] for el in ("N", "H")])
    scale[name] = w @ nu / (w @ w)
    best = minimize_scalar(lambda c: np.sum((nu / 1000 - c * w / 1000)**2),
                           bounds=(0.5, 1.5), method="bounded",
                           options={"xatol": 1e-9}).x
    assert abs(best - scale[name]) < 1e-5
for el in ("N", "H"):
    assert results[el, "HF"][1] > results[el, "B3LYP"][1] > reference[el]["nu"]

print(f"Isotope masses: 14N {MASS['N']:.6f} u, 1H {MASS['H']:.6f} u")
print(f"Scan spacing {STEP:.3f} angstrom; hybrid basis 6-31G(d), Cartesian d")
print("References: N2 CCSD(T)/cc-pVDZ frozen core; H2 FCI/cc-pVDZ")
for el in ("N", "H"):
    q = reference[el]
    print(f"{el}2 reference: re {q['re']:.4f} angstrom, omega {q['w']:.1f} cm^-1")
    print(f"  fundamental: numerical {q['nu']:.1f}, perturbative {q['nu_pt']:.1f} cm^-1")
    print(f"  anharmonic factor nu/omega {q['nu'] / q['w']:.4f}")
print("N2 hybrid family: a, re/angstrom, omega/cm^-1, lambda=nu_ref/omega")
for a, r, w in zip(fractions, lengths, omegas):
    print(f"  {a:.2f}  {r:.4f}  {w:.1f}  {reference['N']['nu'] / w:.4f}")
print(f"Curvature wavenumbers at common r = {common_r:.2f} angstrom, in cm^-1:")
for a, w in zip(fractions, fixed):
    print(f"  a={a:.2f}: {w:.1f}")
print(f"  HF: {fixed_method['HF']:.1f}; B3LYP: {fixed_method['B3LYP']:.1f}")
ref_fixed = curvature_wavenumber(reference["N"]["curve"], common_r, MU["N"])
print(f"  CCSD(T)/cc-pVDZ: {ref_fixed:.1f}")
print(f"Spread over a: at minima {np.ptp(omegas):.1f}, at common r {np.ptp(fixed):.1f} cm^-1")
print("Response at a=0.50:")
print(f"  k {k:.5f} hartree/bohr^2, E''' {third:.4f} hartree/bohr^3")
print(f"  D' {d1:.5f} hartree/bohr, D'' {d2:.5f} hartree/bohr^2")
print(f"  dre/da: formula {slope_r * BOHR:.5f}, differences {numeric_r:.5f} angstrom")
print(f"  domega/da: formula {slope_w:.1f}, differences {numeric_w:.1f} cm^-1")
print(f"  direct part {direct:.1f}, bond-length part {through_length:.1f} cm^-1")
print("Separate methods: re/angstrom, omega/cm^-1, omega_ref/omega, lambda")
for (el, name), (r, w) in results.items():
    q = reference[el]
    print(f"  {el}2 {name}: {r:.4f}, {w:.1f}, {q['w'] / w:.4f}, {q['nu'] / w:.4f}")
for name in methods:
    print(f"N2 {name} omega from analytic gradients: {gradient_w[name]:.1f} cm^-1")
for name in methods:
    print(f"Two-molecule least-squares factor, {name}: {scale[name]:.4f}")
print("OK")
```

Output:

```
Isotope masses: 14N 14.003074 u, 1H 1.007825 u
Scan spacing 0.025 angstrom; hybrid basis 6-31G(d), Cartesian d
References: N2 CCSD(T)/cc-pVDZ frozen core; H2 FCI/cc-pVDZ
N2 reference: re 1.1189 angstrom, omega 2338.9 cm^-1
  fundamental: numerical 2310.0, perturbative 2309.9 cm^-1
  anharmonic factor nu/omega 0.9876
H2 reference: re 0.7609 angstrom, omega 4382.2 cm^-1
  fundamental: numerical 4148.8, perturbative 4145.9 cm^-1
  anharmonic factor nu/omega 0.9467
N2 hybrid family: a, re/angstrom, omega/cm^-1, lambda=nu_ref/omega
  0.00  1.1168  2359.5  0.9790
  0.25  1.1026  2496.0  0.9254
  0.50  1.0904  2617.4  0.8826
  0.75  1.0798  2726.4  0.8473
  1.00  1.0704  2825.1  0.8177
Curvature wavenumbers at common r = 1.09 angstrom, in cm^-1:
  a=0.00: 2595.4
  a=0.25: 2609.3
  a=0.50: 2621.2
  a=0.75: 2632.1
  a=1.00: 2642.5
  HF: 2650.8; B3LYP: 2596.4
  CCSD(T)/cc-pVDZ: 2598.4
Spread over a: at minima 465.5, at common r 47.1 cm^-1
Response at a=0.50:
  k 1.81514 hartree/bohr^2, E''' -6.6957 hartree/bohr^3
  D' 0.15560 hartree/bohr, D'' 0.06606 hartree/bohr^2
  dre/da: formula -0.04536, differences -0.04536 angstrom
  domega/da: formula 461.5, differences 459.0 cm^-1
  direct part 47.6, bond-length part 413.8 cm^-1
Separate methods: re/angstrom, omega/cm^-1, omega_ref/omega, lambda
  N2 HF: 1.0784, 2758.0, 0.8481, 0.8375
  N2 B3LYP: 1.1055, 2457.1, 0.9519, 0.9401
  H2 HF: 0.7300, 4646.2, 0.9432, 0.8929
  H2 B3LYP: 0.7428, 4453.2, 0.9841, 0.9316
N2 HF omega from analytic gradients: 2758.9 cm^-1
N2 B3LYP omega from analytic gradients: 2458.3 cm^-1
Two-molecule least-squares factor, HF: 0.8785
Two-molecule least-squares factor, B3LYP: 0.9336
OK
```
